\section*{Charge needed to switch a linear-drift memristor}

\section{Problem}

A memristive film of thickness $D=10\ \mathrm{nm}$ lies between two electrodes. A part of width $w$, next to one electrode, contains mobile positive dopants and conducts well. The remaining width $D-w$ is undoped and conducts poorly. The film has resistance $R_{\rm on}=100\ \Omega$ when it is doped throughout ($w=D$) and $R_{\rm off}=16\ \mathrm{k}\Omega$ when it is undoped throughout ($w=0$). The dopant mobility is $\mu=10^{-14}\ \mathrm{m^2\,V^{-1}\,s^{-1}}$. The value of $R_{\rm off}$ is a round model parameter, and no particular material is implied.

The linear-drift model makes these assumptions:
\begin{itemize}
\item Each part is uniform and ohmic, with a resistivity that does not change as the boundary moves. The two parts are in series.
\item The boundary moves with the drift velocity $\mu E$, where $E$ is the field in the doped part and $\mu$ is constant.
\item Diffusion, heating and any threshold for motion are neglected, as is the contribution of the moving dopants to the current.
\end{itemize}
The current $i$ is counted positive when it drives the dopants towards the undoped side, so that $w$ grows.

\begin{enumerate}
\item[(a)] What charge must pass through the terminals to move the boundary from $w=0$ to $w=D$? Does it depend on the waveform of the drive?
\item[(b)] What does $R_{\rm off}$ determine, and how long does switching take at a constant voltage of $1\ \mathrm{V}$?
\item[(c)] How does the answer to (a) change if the boundary velocity is multiplied by the window function $4x(1-x)$, with $x=w/D$?
\end{enumerate}

\section{First estimate by scaling}

Suppose that a constant voltage $V$ is applied. The crudest estimate of the field is $V/D$. The boundary then moves at about $\mu V/D$ and needs the time
\begin{equation}
t_{\rm est}\sim\frac{D}{\mu V/D}=\frac{D^2}{\mu V}.
\label{eq:test}
\end{equation}
With a film resistance $R$ the current is $V/R$, and the charge is
\begin{equation}
Q\sim\frac{V}{R}\,\frac{D^2}{\mu V}=\frac{D^2}{\mu R}.
\label{eq:crude}
\end{equation}
The voltage has cancelled, but it is not clear which resistance to insert. During switching $R$ falls from $R_{\rm off}$ to $R_{\rm on}$, and these differ by the factor $16000/100=160$.

Dimensional analysis cannot settle the matter. From $D$, $\mu$, $R_{\rm on}$, $R_{\rm off}$ and $V$ one can form a single independent dimensionless number, $R_{\rm off}/R_{\rm on}$. Hence
\begin{equation}
Q=\frac{D^2}{\mu R_{\rm on}}\;g\!\left(\frac{R_{\rm off}}{R_{\rm on}}\right),
\label{eq:dim}
\end{equation}
with an unknown function $g$.

A better estimate looks at the place where the dopants are. When the film is fully doped, a current $i$ produces the voltage $R_{\rm on}i$ over the width $D$, so the field is $R_{\rm on}i/D$. If this field is typical of the whole process, the switching time is $D/(\mu R_{\rm on}i/D)=D^2/(\mu R_{\rm on}i)$. Multiplication by $i$ gives
\begin{equation}
Q\sim\frac{D^2}{\mu R_{\rm on}}
=\frac{1.0\times10^{-16}\ \mathrm{m^2}}{1.0\times10^{-12}\ \mathrm{m^2\,C^{-1}}}
\sim10^{-4}\ \mathrm{C}.
\label{eq:est}
\end{equation}
This corresponds to $g\sim1$. The estimate took the field from one state of the film, $w=D$, and the equation of motion must show whether that field also applies at smaller widths.

\section{Exact solution}

\subsection{The field in the doped part}

Let $A$ be the area of the film. The fully doped film has resistance $R_{\rm on}=\rho_{\rm on}D/A$, so its resistivity is $\rho_{\rm on}=R_{\rm on}A/D$. A doped part of width $w$ therefore has resistance
\begin{equation}
\frac{\rho_{\rm on}w}{A}=R_{\rm on}\frac{w}{D}.
\end{equation}
In the same way the undoped part has resistance $R_{\rm off}(D-w)/D$. The two are in series, and the total is
\begin{equation}
R(w)=R_{\rm on}\frac{w}{D}+R_{\rm off}\left(1-\frac{w}{D}\right).
\label{eq:R}
\end{equation}

The same current flows through both parts. The voltage across the doped part is $v_{\rm d}=R_{\rm on}(w/D)\,i$, and since this part is uniform, its field is the voltage divided by the width:
\begin{equation}
E=\frac{v_{\rm d}}{w}=\frac{1}{w}\,R_{\rm on}\frac{w}{D}\,i=\frac{R_{\rm on}}{D}\,i .
\label{eq:E}
\end{equation}
The width cancels, because a wider doped part carries a proportionally larger voltage. At $w=0$ the quotient $v_{\rm d}/w$ is undefined, but its limit is the value in (\ref{eq:E}). Local Ohm's law gives the same value directly: $E=\rho_{\rm on}i/A=R_{\rm on}i/D$.

\subsection{From current to charge}

The boundary moves with velocity $\mu E$, so
\begin{equation}
\frac{dw}{dt}=\frac{\mu R_{\rm on}}{D}\,i(t).
\label{eq:motion}
\end{equation}
The factor in front of $i$ is constant. Integration from $0$ to $t$ gives
\begin{equation}
w(t)-w(0)=\frac{\mu R_{\rm on}}{D}\,q(t),\qquad q(t)=\int_0^t i(t')\,dt'.
\label{eq:w}
\end{equation}
The displacement of the boundary is proportional to the net charge that has passed. For full switching the displacement is $D$. Setting the left side equal to $D$ and multiplying by $D/(\mu R_{\rm on})$, we obtain
\begin{equation}
\boxed{\,Q_D=\frac{D^2}{\mu R_{\rm on}}\,}
\label{eq:QD}
\end{equation}
The unit is $\mathrm{m^2/(m^2\,V^{-1}\,s^{-1}\,\Omega)}=\mathrm{V\,s/\Omega}=\mathrm{A\,s}=\mathrm{C}$. For the given film,
\begin{equation}
Q_D=\frac{(10^{-8}\ \mathrm{m})^2}{(10^{-14}\ \mathrm{m^2\,V^{-1}\,s^{-1}})(100\ \Omega)}
=1.00\times10^{-4}\ \mathrm{C}=100\ \mu\mathrm{C}.
\end{equation}

No waveform was assumed in (\ref{eq:w}), so $Q_D$ is the same for every drive that keeps the state between its limits until $w=D$ is first reached. The condition matters. If a negative current flows while $w=0$, the boundary cannot retreat further, and the charge passes without effect. Equation (\ref{eq:motion}) does not hold during that time, and the count of charge must begin when the boundary leaves the limit. A film that starts at $w_0>0$ needs the smaller charge $(1-w_0/D)\,Q_D$.

A constant current of $0.1\ \mathrm{mA}$ shows the steps in numbers:
\begin{align}
E&=\frac{(100\ \Omega)(10^{-4}\ \mathrm{A})}{10^{-8}\ \mathrm{m}}=1.00\times10^{6}\ \mathrm{V\,m^{-1}},\\
\frac{dw}{dt}&=(10^{-14}\ \mathrm{m^2\,V^{-1}\,s^{-1}})(10^{6}\ \mathrm{V\,m^{-1}})=1.00\times10^{-8}\ \mathrm{m\,s^{-1}},\\
t&=\frac{10^{-8}\ \mathrm{m}}{10^{-8}\ \mathrm{m\,s^{-1}}}=1.00\ \mathrm{s}.
\end{align}
The charge is $(10^{-4}\ \mathrm{A})(1.00\ \mathrm{s})=100\ \mu\mathrm{C}$.

\subsection{What the off-resistance determines}

The off-resistance is absent from $Q_D$, but it affects the voltage needed to drive the charge through the film. For a start at $w=0$, equation (\ref{eq:w}) reads $x=q/Q_D$, hence $dq=Q_D\,dx$. The time integral of the voltage, called the flux, up to the state $x$ is
\begin{align}
\int_0^t v\,dt'&=\int_0^t R\,i\,dt'=\int_0^q R\,dq'
=Q_D\int_0^x\left[R_{\rm off}-(R_{\rm off}-R_{\rm on})x'\right]dx'\nonumber\\
&=Q_D\left[R_{\rm off}\,x-\tfrac12(R_{\rm off}-R_{\rm on})x^2\right].
\label{eq:flux}
\end{align}
At $x=1$ the bracket is $R_{\rm off}-\tfrac12R_{\rm off}+\tfrac12R_{\rm on}=\tfrac12(R_{\rm on}+R_{\rm off})$. Full switching therefore needs the flux
\begin{equation}
\Phi_D=\frac{Q_D(R_{\rm on}+R_{\rm off})}{2}
=\frac{(10^{-4}\ \mathrm{C})(16100\ \Omega)}{2}=0.805\ \mathrm{V\,s}.
\label{eq:Phi}
\end{equation}
At constant voltage the flux is $Vt$, so the switching time is
\begin{equation}
t_V=\frac{\Phi_D}{V}=\frac{Q_D(R_{\rm on}+R_{\rm off})}{2V}=0.805\ \mathrm{s}
\qquad(V=1\ \mathrm{V}).
\label{eq:tV}
\end{equation}
With $R_{\rm off}$ lowered to $1600\ \Omega$ and all else unchanged, the time falls to $(10^{-4}\ \mathrm{C})(1700\ \Omega)/(2\ \mathrm{V})=0.085\ \mathrm{s}$, while the charge remains $100\ \mu\mathrm{C}$. The current is larger and flows for a shorter time.

\subsection{The effect of a window function}

Window functions are used to slow the boundary near the electrodes. With the factor $4x(1-x)$, which equals one at the centre of the film, equation (\ref{eq:motion}) divided by $D$ becomes
\begin{equation}
\frac{dx}{dt}=\frac{\mu R_{\rm on}}{D^2}\,4x(1-x)\,i=\frac{4x(1-x)}{Q_D}\,i .
\end{equation}
Since $i\,dt=dq$, the charge for a passage from $x_a$ to $x_b$, both strictly between $0$ and $1$, is
\begin{align}
Q_{ab}&=\frac{Q_D}{4}\int_{x_a}^{x_b}\frac{dx}{x(1-x)}
=\frac{Q_D}{4}\int_{x_a}^{x_b}\left(\frac1x+\frac1{1-x}\right)dx\nonumber\\
&=\frac{Q_D}{4}\Bigl[\ln x-\ln(1-x)\Bigr]_{x_a}^{x_b}
=\frac{Q_D}{4}\ln\frac{x_b(1-x_a)}{x_a(1-x_b)} .
\label{eq:window}
\end{align}
For $x_a=0.01$ and $x_b=0.99$ the argument of the logarithm is $(0.99/0.01)^2=99^2$, and
\begin{equation}
Q_{ab}=\frac{100\ \mu\mathrm{C}}{4}\,2\ln 99=229.8\ \mu\mathrm{C}.
\end{equation}
Without the window the same passage takes $(0.99-0.01)\,Q_D=98.0\ \mu\mathrm{C}$. As $x_a\to0$ or $x_b\to1$ the logarithm diverges. With this window no finite charge completes the switching, and a film placed at $x=0$ stays there, because its velocity is zero for any current. The value of $100\ \mu\mathrm{C}$ thus belongs to the model without a window.

\section{Comparison}

\subsection{Estimate and exact charge}

The estimate (\ref{eq:est}) agrees with the exact charge (\ref{eq:QD}), including the numerical factor: in (\ref{eq:dim}), $g=1$ for every ratio $R_{\rm off}/R_{\rm on}$. The reason is the cancellation of $w$ in (\ref{eq:E}). The field $R_{\rm on}i/D$, taken from the fully doped film, holds at every width, so there is no average over the path that could produce another factor. The window leaves this field unchanged, but it makes the velocity at a given current depend on $x$, so that an average over the path does enter. The combination $D^2/(\mu R_{\rm on})$ still sets the scale, but the factor multiplying it depends on the end points and has no upper limit.

The estimate of the time is much poorer. For $V=1\ \mathrm{V}$, equation (\ref{eq:test}) gives
\begin{equation}
t_{\rm est}=\frac{10^{-16}\ \mathrm{m^2}}{(10^{-14}\ \mathrm{m^2\,V^{-1}\,s^{-1}})(1\ \mathrm{V})}=0.01\ \mathrm{s},
\end{equation}
whereas the exact time is $0.805\ \mathrm{s}$. Inserting $Q_D$ in (\ref{eq:tV}) gives the ratio
\begin{equation}
\frac{t_V}{t_{\rm est}}=\frac{D^2}{\mu R_{\rm on}}\,\frac{R_{\rm on}+R_{\rm off}}{2V}\,\frac{\mu V}{D^2}
=\frac{R_{\rm on}+R_{\rm off}}{2R_{\rm on}}=\frac{16100}{200}=80.5 .
\end{equation}
The fault lies in the assumed field $V/D$. With $i=V/R(w)$, equation (\ref{eq:E}) gives
\begin{equation}
E=\frac{V}{D}\,\frac{R_{\rm on}}{R(w)} ,
\label{eq:EV}
\end{equation}
which reaches $V/D$ at the end of the process and is $160$ times smaller at the start, when nearly all the voltage lies across the undoped part. The motion therefore accelerates. By (\ref{eq:flux}) with $x=\tfrac12$, the first half of the film takes the fraction
\begin{equation}
\frac{\tfrac12R_{\rm off}-\tfrac18(R_{\rm off}-R_{\rm on})}{\tfrac12(R_{\rm on}+R_{\rm off})}
=\frac{3R_{\rm off}+R_{\rm on}}{4(R_{\rm on}+R_{\rm off})}\approx0.75
\end{equation}
of the switching time, although it takes half of the charge.

\subsection{A drive that reverses}

The independence of the waveform can be examined with the voltage $v(t)=0.5\ \mathrm{V}+(1.0\ \mathrm{V})\sin(2\pi t/T)$, where $T=0.2\ \mathrm{s}$. It is negative during part of each period, so the boundary repeatedly moves back. Its flux,
\begin{equation}
\int_0^t v\,dt'=(0.5\ \mathrm{V})\,t+(1.0\ \mathrm{V})\,\frac{T}{2\pi}\left(1-\cos\frac{2\pi t}{T}\right),
\end{equation}
is positive for all $t>0$, since the first term is positive and the second is never negative. By (\ref{eq:flux}) the state then stays above $x=0$, and no charge is lost at the lower limit.

Numerical integration of the motion, with the field computed from the voltage divider and the width, gives the first arrival at $w=D$ after $1.4875\ \mathrm{s}$. The net charge is $100.00\ \mu\mathrm{C}$ and the flux $0.8050\ \mathrm{V\,s}$, as for constant current and constant voltage. The integral of $|i|$ is larger, $131.2\ \mu\mathrm{C}$. If $Q_+$ flows forwards and $Q_-$ backwards, then $Q_+-Q_-=100.0\ \mu\mathrm{C}$ and $Q_++Q_-=131.2\ \mu\mathrm{C}$, so $Q_+=115.6\ \mu\mathrm{C}$ and $Q_-=15.6\ \mu\mathrm{C}$. The backward charge undoes an equal amount of forward charge, and the difference determines the state. These full-switching runs start at $x=10^{-6}$ to avoid division by zero width, which lowers the charge by one part in a million. The remaining values are in the numerical output.

\subsection{Where the model limits the result}

The proportionality between velocity and field is essential. Suppose instead that the drift velocity is a general function $u(E)$. At constant current the field is still $R_{\rm on}i/D$, the switching time is $D/u(E)$, and the charge is
\begin{equation}
Q=\frac{iD}{u(E)}=\frac{D^2}{R_{\rm on}}\,\frac{E}{u(E)},\qquad i=\frac{DE}{R_{\rm on}} .
\end{equation}
For $u=\mu E$ this is $Q_D$. If $u$ grows faster than in proportion to $E$, as for thermally activated hopping in strong fields, a larger current switches the film with less charge, and the charge no longer determines the state by itself. At constant voltage this matters most near the end of switching, where the field (\ref{eq:EV}) is largest.

The numbers of this example also lie outside the range in which two of the assumptions can hold for a real film. The first is the neglect of diffusion. For dilute dopants with a single charge $e$, the Einstein relation gives the diffusion coefficient $\mu k_{\rm B}T/e=2.6\times10^{-16}\ \mathrm{m^2\,s^{-1}}$ at $300\ \mathrm{K}$. In $1\ \mathrm{s}$ free diffusion would spread them by $\sqrt{2(2.6\times10^{-16}\ \mathrm{m^2\,s^{-1}})(1\ \mathrm{s})}\approx23\ \mathrm{nm}$, which is more than the film thickness. At $0.1\ \mathrm{mA}$ the voltage across the doped part is at most $10\ \mathrm{mV}$, less than $k_{\rm B}T/e=26\ \mathrm{mV}$, so drift does not dominate and a sharp boundary would not survive.

The second is the ohmic undoped part. Its field is $R_{\rm off}i/D$, which at $1\ \mathrm{V}$ is $10^8\ \mathrm{V\,m^{-1}}$ at the start and approaches $1.6\times10^{10}\ \mathrm{V\,m^{-1}}$ as $w\to D$. Solid insulators break down at roughly $10^9\ \mathrm{V\,m^{-1}}$ or less, so this part would cease to be ohmic before switching is complete. The charge and the times calculated here are therefore properties of the model and not predictions for a real device.

The model also requires a supply of dopants. The doped part keeps its resistivity while it widens, so with a fixed dopant density the number of dopants must grow in proportion to $w$. They have to enter from the electrode side as the boundary advances. If the supply fails, the doped part no longer has the uniform resistivity $\rho_{\rm on}$ throughout, and the derivation of (\ref{eq:QD}) no longer applies.

\section*{Computed results}
\begin{verbatim}
INPUTS
thickness D = 10 nm
mobility mu = 1e-14 m^2/(V s)
on-resistance R_on = 100 ohm
off-resistance R_off = 16000 ohm
FORMULA
D^2 = 1.0e-16 m^2
mu*R_on = 1.0e-12 m^2/C
full-switching charge Q_D = 1.000e-04 C = 100.00 uC
full-switching flux = 0.8050 V s
CONSTANT CURRENT, BY HAND
current = 0.1 mA
field in doped part = 1.00e+06 V/m
boundary velocity = 1.00e-08 m/s
switching time = 1.0000 s
current times time = 100.00 uC
SIMULATIONS, FULL SWITCHING
starting x = 1e-06
constant current: time = 1.0000 s, charge = 100.00 uC
constant voltage = 1.0 V
constant voltage: time = 0.8050 s, charge = 100.00 uC
constant voltage: time from formula = 0.8050 s
oscillating voltage: mean = 0.5 V, amplitude = 1.0 V, period = 0.2 s
oscillating voltage: time = 1.4875 s, net charge = 100.00 uC
oscillating voltage: integral of |i| = 131.21 uC
oscillating voltage: flux = 0.8050 V s
OTHER DEVICES, CONSTANT VOLTAGE
R_off = 1600 ohm, rest unchanged: time = 0.0850 s, charge = 100.00 uC
D = 20 nm, mu = 3e-14 m^2/(V s), R_on = 250 ohm:
  simulated charge = 53.33 uC, formula = 53.33 uC
WINDOW 4x(1-x), FROM x = 0.01 TO 0.99
charge without window = 98.00 uC
charge with window, simulated = 229.76 uC
charge with window, formula = 229.76 uC
\end{verbatim}
